# Captured Electron Density That Offsets a Stacking-Fault Energy in 4H-SiC: a program that tests the result

```python
"""Electron sheet density that offsets a stacking-fault energy in 4H-SiC.

Result under test: n0 = gamma / gain, with gamma the fault energy per area
and gain the fixed energy gained per captured electron.
The neglected effects are sized separately: band filling, exchange,
electrostatics, and the thermal position of the reservoir Fermi level.
All internal quantities are SI; electron densities are number densities.
Material parameters are rough typical values for 4H-SiC.
"""
import numpy as np
import mpmath as mp
from scipy.constants import e, hbar, m_e, epsilon_0, k, pi
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import j1

gamma = 14.7e-3
gain_eV = 0.2
gain = gain_eV * e
mass_1, mass_2, mass_z = 0.57 * m_e, 0.28 * m_e, 0.31 * m_e
valleys = 3
eps_r = 9.7
eps = eps_r * epsilon_0
lattice_a = 0.308e-9
donors = 1e25
reservoir = 1e23
temperature = 300.0
breakdown_field = 3e8
cm2 = 1e-4
cm3 = 1e-6

# Bare balance, checked by adding electrons one at a time to a patch.
n0 = gamma / gain
patch_area = (100e-9) ** 2
remaining = gamma * patch_area
count = 0
while remaining > 0:
    remaining -= gain
    count += 1
assert abs(count - n0 * patch_area) <= 1.0
assert abs(n0 * cm2 / 4.6e13 - 1) < 0.01
site_area = np.sqrt(3) / 2 * lattice_a ** 2

# Band filling, checked by occupying discrete states in a periodic box.
dos = valleys * np.sqrt(mass_1 * mass_2) / (pi * hbar ** 2)
max_fill_gain = dos * gain ** 2 / 2
assert max_fill_gain > gamma
n_fill = dos * gain * (1 - np.sqrt(1 - gamma / max_fill_gain))
fermi_n0 = n0 / dos
kinetic_n0 = n0 / (2 * dos)
box = 400e-9
wave = 2 * pi / box * np.arange(-180, 181)
levels = hbar ** 2 / 2 * (wave[:, None] ** 2 / mass_1
                          + wave[None, :] ** 2 / mass_2)
levels = np.repeat(np.sort(levels.ravel()), 2 * valleys)
kinetic_sum = np.cumsum(levels)
number = np.arange(1, len(levels) + 1)
net_gain = number * gain - kinetic_sum
first = np.argmax(net_gain >= gamma * box ** 2)
assert net_gain[first] >= gamma * box ** 2
assert abs(number[first] / box ** 2 / n_fill - 1) < 0.01
assert abs(net_gain.max() / box ** 2 / max_fill_gain - 1) < 0.005
index_n0 = int(round(n0 * box ** 2)) - 1
mean_kinetic = kinetic_sum[index_n0] / number[index_n0]
assert abs(mean_kinetic / kinetic_n0 - 1) < 0.01

# Exchange in a thin layer, checked by integrating the exchange hole.
k_fermi = np.sqrt(2 * pi * n0 / valleys)
coulomb = e ** 2 / (4 * pi * eps)
exchange = -4 * coulomb * k_fermi / (3 * pi)
hole_integral = quad(lambda x: (2 * j1(x) / x) ** 2, 0, 200,
                     limit=1000)[0]
exchange_quad = (-pi * n0 / (2 * valleys) * coulomb / k_fermi
                 * hole_integral)
assert abs(exchange_quad / exchange - 1) < 1e-4


def pair_energy(positions, charges):
    """Energy per area of a neutral set of charged parallel planes."""
    distance = np.abs(positions[:, None] - positions[None, :])
    return -(charges @ distance @ charges) / (4 * eps)


def planes_energy(density, distance):
    charge = e * density
    return pair_energy(np.array([-distance, 0.0, distance]),
                       np.array([charge / 2, -charge, charge / 2]))


def donor_energy(density):
    width = density / (2 * donors)
    cells = 400
    x = (np.arange(cells) + 0.5) * 2 * width / cells - width
    charges = np.full(cells, e * density / cells)
    return pair_energy(np.append(x, 0.0),
                       np.append(charges, -e * density))


# Charge separation, checked by pairwise energies and maximisation.
field = e * n0 / (2 * eps)
distance_cancel = 4 * eps * gain / (e ** 2 * n0)
distance_limit = eps * gain ** 2 / (e ** 2 * gamma)
assert abs(planes_energy(n0, distance_cancel) / gamma - 1) < 1e-10
best = minimize_scalar(
    lambda r: -(r * n0 * gain
                - planes_energy(r * n0, distance_limit)) / gamma,
    bounds=(0.01, 6), method="bounded")
assert abs(-best.fun - 1) < 1e-6
assert abs(best.x - 2) < 1e-3
cost_1nm = planes_energy(n0, 1e-9) / n0

# Depletion of fixed donors on both sides of the sheet.
n_donor = np.sqrt(8 * eps * donors * gain / e ** 2)
gain_donor = 2 * gain * n_donor / 3
donor_formula = e ** 2 * n_donor ** 3 / (24 * eps * donors)
assert abs(donor_energy(n_donor) / donor_formula - 1) < 1e-3
best = minimize_scalar(
    lambda r: -(r * n_donor * gain
                - donor_energy(r * n_donor)) / gain_donor,
    bounds=(0.01, 3), method="bounded")
assert abs(-best.fun - 1) < 1e-3
assert abs(best.x - 1) < 2e-3
width_n0 = n0 / (2 * donors)
bending_n0 = e * n0 ** 2 / (8 * eps * donors)
# Independent potential difference from integrating the depletion field.
bending_quad = quad(lambda s: field * (1 - s) * width_n0, 0, 1)[0]
assert abs(bending_quad / bending_n0 - 1) < 1e-10

# Decay length, checked by diagonalising a narrow attractive well.
decay = hbar / np.sqrt(2 * mass_z * gain)
step = 0.02e-9
grid = np.arange(-500, 501) * step
hop = hbar ** 2 / (2 * mass_z * step ** 2)
diagonal = np.full(len(grid), 2 * hop)
diagonal[500] -= hbar ** 2 / (mass_z * decay * step)
energy, state = eigh_tridiagonal(
    diagonal / e, np.full(len(grid) - 1, -hop / e),
    select="i", select_range=(0, 0))
ratio = abs(state[550, 0] / state[650, 0])
decay_grid = (grid[650] - grid[550]) / np.log(ratio)
assert abs(energy[0] / (-gain_eV) - 1) < 2e-3
assert abs(decay_grid / decay - 1) < 2e-3

# Nondegenerate reservoir, checked by integration in momentum space.
thermal = k * temperature
mass_dos = (mass_1 * mass_2 * mass_z) ** (1 / 3)
n_c = 2 * valleys * (mass_dos * thermal / (2 * pi * hbar ** 2)) ** 1.5
n_c_quad = 2 * valleys / (2 * pi) ** 3
for mass in (mass_1, mass_2, mass_z):
    exponent = hbar ** 2 * 1e18 / (2 * mass * thermal)
    n_c_quad *= 1e9 * quad(lambda q: np.exp(-exponent * q * q), -8, 8)[0]
assert abs(n_c_quad / n_c - 1) < 1e-7
shift = thermal * np.log(n_c / reservoir)
mu = gain - shift
assert mu > 0
n_shift = gamma / mu

# Free-energy gain of the fault band, checked by a dilogarithm.
eta = mu / thermal
integral = quad(lambda x: np.logaddexp(0, eta - x), 0, eta + 50)[0]
free_gain = dos * thermal ** 2 * integral
dilog = float(mp.re(-mp.polylog(2, -mp.exp(eta))))
assert abs(integral / dilog - 1) < 1e-7
n_thermal = dos * thermal * np.logaddexp(0, eta)

print(f"Fault energy: {gamma*1e3:.1f} mJ/m^2")
print(f"Gain per electron: {gain_eV:.3f} eV")
print(f"Gain per electron: {gain:.4e} J")
print(f"Bare density n0: {n0:.4e} m^-2")
print(f"Bare density n0: {n0*cm2:.3e} cm^-2")
print(f"Electrons counted on 100 nm square: {count:d}")
print(f"Lattice constant: {lattice_a*1e9:.3f} nm")
print(f"Area per site: {site_area*1e18:.4f} nm^2")
print(f"Fault energy per site: {gamma*site_area/e*1e3:.2f} meV")
print(f"Electrons per site at n0: {n0*site_area:.4f}")
print(f"In-plane masses: {mass_1/m_e:.2f}, {mass_2/m_e:.2f} m0")
print(f"Mass along c: {mass_z/m_e:.2f} m0")
print(f"Number of valleys: {valleys:d}")
print(f"2D density of states: {dos*e*cm2:.3e} eV^-1 cm^-2")
print(f"Fermi energy at n0: {fermi_n0/e:.4f} eV")
print(f"Mean kinetic energy at n0: {kinetic_n0/e:.4f} eV")
print(f"Largest gain with filling: {max_fill_gain*1e3:.2f} mJ/m^2")
print(f"Density with filling: {n_fill*cm2:.3e} cm^-2")
print(f"Same from box states: {number[first]/box**2*cm2:.3e} cm^-2")
print(f"Fermi wave number at n0: {k_fermi*1e-9:.3f} nm^-1")
print(f"Thin-layer exchange: {exchange/e:.4f} eV per electron")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Field beside bare sheet: {field*1e-8:.2f} MV/cm")
print(f"Rough breakdown field: {breakdown_field*1e-8:.1f} MV/cm")
print(f"Field / breakdown field: {field/breakdown_field:.2f}")
print(f"Cost for planes at 1 nm: {cost_1nm/e:.3f} eV per electron")
print(f"Plane distance cancelling gain: {distance_cancel*1e9:.3f} nm")
print(f"Largest distance for balance: {distance_limit*1e9:.3f} nm")
print(f"Bound-state decay length: {decay*1e9:.3f} nm")
print(f"Donor density: {donors*cm3:.1e} cm^-3")
print(f"Depletion width per side at n0: {width_n0*1e9:.2f} nm")
print(f"Band bending needed at n0: {bending_n0:.2f} V")
print(f"Best density with donors: {n_donor*cm2:.3e} cm^-2")
print(f"Largest gain with donors: {gain_donor*1e3:.2f} mJ/m^2")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal/e:.5f} eV")
print(f"Reservoir density: {reservoir*cm3:.1e} cm^-3")
print(f"Band-edge density Nc: {n_c*cm3:.3e} cm^-3")
print(f"Fermi level below band edge: {shift/e:.4f} eV")
print(f"Fermi level above fault-band bottom: {mu/e:.4f} eV")
print(f"gamma / reduced gain: {n_shift*cm2:.3e} cm^-2")
print(f"Thermal fault-band density: {n_thermal*cm2:.3e} cm^-2")
print(f"Thermal free-energy gain: {free_gain*1e3:.2f} mJ/m^2")
print("all tests passed")
```

Printed output:

```
Fault energy: 14.7 mJ/m^2
Gain per electron: 0.200 eV
Gain per electron: 3.2044e-20 J
Bare density n0: 4.5875e+17 m^-2
Bare density n0: 4.588e+13 cm^-2
Electrons counted on 100 nm square: 4588
Lattice constant: 0.308 nm
Area per site: 0.0822 nm^2
Fault energy per site: 7.54 meV
Electrons per site at n0: 0.0377
In-plane masses: 0.57, 0.28 m0
Mass along c: 0.31 m0
Number of valleys: 3
2D density of states: 5.007e+14 eV^-1 cm^-2
Fermi energy at n0: 0.0916 eV
Mean kinetic energy at n0: 0.0458 eV
Largest gain with filling: 16.04 mJ/m^2
Density with filling: 7.116e+13 cm^-2
Same from box states: 7.116e+13 cm^-2
Fermi wave number at n0: 0.980 nm^-1
Thin-layer exchange: -0.0618 eV per electron
Relative permittivity: 9.7
Field beside bare sheet: 4.28 MV/cm
Rough breakdown field: 3.0 MV/cm
Field / breakdown field: 1.43
Cost for planes at 1 nm: 0.214 eV per electron
Plane distance cancelling gain: 0.935 nm
Largest distance for balance: 0.234 nm
Bound-state decay length: 0.784 nm
Donor density: 1.0e+19 cm^-3
Depletion width per side at n0: 22.94 nm
Band bending needed at n0: 4.91 V
Best density with donors: 9.261e+12 cm^-2
Largest gain with donors: 1.98 mJ/m^2
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Reservoir density: 1.0e+17 cm^-3
Band-edge density Nc: 1.675e+19 cm^-3
Fermi level below band edge: 0.1324 eV
Fermi level above fault-band bottom: 0.0676 eV
gamma / reduced gain: 1.357e+14 cm^-2
Thermal fault-band density: 3.477e+13 cm^-2
Thermal free-energy gain: 2.68 mJ/m^2
all tests passed
```
